# Extremal Orbit Areas and Cyclotron Masses from Gridded Band Energies: a program that tests the result

```python
"""Extremal Fermi-surface orbits from band energies on a k grid.

Result under test: F = hbar*A/(2*pi*e), m_c = hbar^2/(2*pi)*dA/dE,
where A is a stationary area of a plane section normal to the field.
For E*(1+alpha*E) = gamma = hbar^2*(k-k0).M^-1.(k-k0)/(2*m_e),
A = 2*pi*m_e*gamma_F/hbar^2*sqrt(det(M)/(b.M.b)).
M is the mass tensor in electron masses, b the field direction, k0 the
pocket centre, alpha the nonparabolicity and kappa = b.k the plane position.
Energies are in eV, wave vectors in 1/angstrom and fields in tesla.
"""
import numpy as np
from scipy import constants as C
from scipy import ndimage
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.spatial.transform import Rotation

HB2M = C.hbar**2 / C.m_e / C.e * 1e20
T_PER_AREA = C.hbar / (2 * np.pi * C.e) * 1e20


def spline_band(samples, origin, spacing, periodic=False):
    filter_mode = "grid-wrap" if periodic else "mirror"
    map_mode = "grid-wrap" if periodic else "constant"
    coef = ndimage.spline_filter(samples, order=3, mode=filter_mode)

    def energy(k):
        x = np.moveaxis((k - origin) / spacing, -1, 0)
        return ndimage.map_coordinates(coef, x, order=3, mode=map_mode,
                                       cval=np.nan, prefilter=False)
    return energy


def plane_axes(b):
    e1 = np.cross(b, np.eye(3)[np.argmin(np.abs(b))])
    e1 /= np.linalg.norm(e1)
    return e1, np.cross(b, e1)


def closed_chains(links):
    """Link crossed mesh edges; chains that end at a boundary are dropped."""
    unused, chains = set(links), []
    while unused:
        start = unused.pop()
        chain, current = [start], start
        while True:
            following = [e for e in links[current] if e in unused]
            if not following:
                break
            current = following[0]
            unused.discard(current)
            chain.append(current)
        if len(chain) >= 8 and start in links[current]:
            chains.append(np.array(chain))
    return chains


def measure_orbit(p, g):
    """Area and mass from ordered contour points p and energy gradients g."""
    d = np.roll(p, -1, axis=0) - p
    length = np.linalg.norm(d, axis=1)
    tangent = np.stack([-g[:, 1], g[:, 0]], axis=1)

    def slope(t):
        return ((d[:, 0] * t[:, 1] - d[:, 1] * t[:, 0])
                / np.sum(d * t, axis=1))

    s1, s2 = slope(tangent), slope(np.roll(tangent, -1, axis=0))
    q = np.roll(p, -1, axis=0)
    polygon = 0.5 * np.sum(p[:, 0] * q[:, 1] - p[:, 1] * q[:, 0])
    area = polygon - np.sum(length**2 * (s1 - s2)) / 12
    arc = length * (1 + (2 * s1**2 - s1 * s2 + 2 * s2**2) / 30)
    place = np.r_[0, np.cumsum(arc)]
    inverse_speed = 1 / np.linalg.norm(g, axis=1)
    mass = np.nan
    if np.all(np.isfinite(place)) and np.all(np.diff(place) > 0):
        curve = CubicSpline(place, np.r_[inverse_speed, inverse_speed[0]],
                            bc_type="periodic")
        flux = np.sum(g[:, 0] * d[:, 1] - g[:, 1] * d[:, 0])
        mass = (np.sign(area * flux) * HB2M / (2 * np.pi)
                * float(curve.integrate(0, place[-1])))
    return dict(area=abs(area), polygon=abs(polygon), mass=mass,
                middle=p.mean(axis=0))


def orbits_in_plane(band, level, b, centre, half, kappa, mesh):
    e1, e2 = plane_axes(b)
    base = centre + (kappa - centre @ b) * b

    def excess(p):
        return band(base + p[..., :1] * e1 + p[..., 1:] * e2) - level

    t = np.linspace(-half, half, mesh)
    step = t[1] - t[0]
    values = excess(np.stack(np.meshgrid(t, t, indexing="ij"), axis=-1))
    up, ok = values > 0, np.isfinite(values)
    cut_u = (up[1:] != up[:-1]) & ok[1:] & ok[:-1]
    cut_v = (up[:, 1:] != up[:, :-1]) & ok[:, 1:] & ok[:, :-1]
    count = (cut_u[:, :-1].astype(int) + cut_u[:, 1:]
             + cut_v[:-1] + cut_v[1:])
    links = {}
    for i, j in np.argwhere(count >= 2).tolist():
        bottom, top = (0, i, j), (0, i, j + 1)
        left, right = (1, i, j), (1, i + 1, j)
        if count[i, j] == 4:
            joined = (values[i:i+2, j:j+2].mean() > 0) == up[i, j]
            pairs = ([(bottom, right), (left, top)] if joined
                     else [(bottom, left), (right, top)])
        else:
            flags = (cut_u[i, j], cut_u[i, j+1], cut_v[i, j], cut_v[i+1, j])
            edges = [e for e, flag in zip((bottom, top, left, right), flags)
                     if flag]
            pairs = [(edges[0], edges[1])]
        for first, second in pairs:
            links.setdefault(first, []).append(second)
            links.setdefault(second, []).append(first)

    shift = 1e-3 * step

    def gradient(p):
        return np.stack([(excess(p + v) - excess(p - v)) / (2 * shift)
                         for v in shift * np.eye(2)], axis=1)

    result = []
    for chain in closed_chains(links):
        axis, i, j = chain.T
        i2, j2 = i + (axis == 0), j + (axis == 1)
        fraction = values[i, j] / (values[i, j] - values[i2, j2])
        p = np.stack([t[i] + fraction * (t[i2] - t[i]),
                      t[j] + fraction * (t[j2] - t[j])], axis=1)
        for _ in range(4):
            g = gradient(p)
            move = excess(p)[:, None] * g / np.sum(g*g, axis=1)[:, None]
            size = np.linalg.norm(move, axis=1)
            move *= np.minimum(1, step / np.maximum(size, 1e-300))[:, None]
            p = p - move
        gap = np.linalg.norm(np.roll(p, -1, axis=0) - p, axis=1)
        p = p[gap > 0.1 * step]
        if len(p) >= 8:
            result.append(measure_orbit(p, gradient(p)))
    return result


def closest(orbits, reference):
    return min(orbits, key=lambda o: np.linalg.norm(
        o["middle"] - reference["middle"]))


def extremal_orbits(band, level, b, window, mesh=81):
    centre, half, kappas = window

    def section(kappa):
        return orbits_in_plane(band, level, b, centre, half, kappa, mesh)

    stack = [section(kappa) for kappa in kappas]
    spacing, found = kappas[1] - kappas[0], []
    for i in range(1, len(kappas) - 1):
        if not len(stack[i-1]) == len(stack[i]) == len(stack[i+1]):
            continue
        for orbit in stack[i]:
            before = orbit["area"] - closest(stack[i-1], orbit)["area"]
            after = closest(stack[i+1], orbit)["area"] - orbit["area"]
            if before == 0 or not before * after <= 0:
                continue
            x = kappas[i]
            for h in (spacing, spacing / 2, spacing / 2):
                a = [closest(section(x + q), orbit)["area"]
                     for q in (-h, 0, h)]
                curvature = (a[0] - 2 * a[1] + a[2]) / h**2
                x -= (a[2] - a[0]) / (2 * h) / curvature
            best = closest(section(x), orbit)
            found.append(dict(best, kappa=x, curvature=curvature))
    return found


def cube_grid(n, half=0.44):
    t = np.linspace(-half, half, n)
    return np.stack(np.meshgrid(t, t, t, indexing="ij"), axis=-1), t[1]-t[0]


def pocket_window(k, occupied, b, spacing):
    inside = k[occupied]
    centre = inside.mean(axis=0)
    half = np.linalg.norm(inside - centre, axis=1).max() + 3 * spacing
    heights = inside @ b
    return centre, half, np.linspace(heights.min(), heights.max(), 25)


# Tilted nonparabolic ellipsoid.
alpha, level = 0.5, 0.3
gamma_level = level * (1 + alpha * level)
principal = np.array([0.2, 0.4, 1.0])
k0 = np.array([0.02, -0.01, 0.03])
euler = [35, 25, 15]
turn = Rotation.from_euler("zyx", euler, degrees=True).as_matrix()
M = turn @ np.diag(principal) @ turn.T
M_inverse = np.linalg.inv(M)


def energy_from_gamma(gamma):
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha)


def ellipsoid_energy(k):
    q = k - k0
    return energy_from_gamma(HB2M / 2 * np.sum((q @ M_inverse) * q, axis=-1))


def ellipsoid_formula(b):
    bmb, det = b @ M @ b, np.linalg.det(M)
    root = np.sqrt(det / bmb)
    return (2 * np.pi * gamma_level / HB2M * root,
            (1 + 2 * alpha * level) * root,
            -2 * np.pi * np.sqrt(det) / bmb**1.5)


angles = [0, 30, 60, 90]
fields = [np.array([np.sin(np.radians(x)), 0, np.cos(np.radians(x))])
          for x in angles]
exact = [ellipsoid_formula(b) for b in fields]
meshes = [41, 81, 161]

# Contour error alone: the band is evaluated exactly, without a k grid.
contour_errors = []
for mesh in meshes:
    errors = []
    for b, reference in zip(fields, exact):
        loops = orbits_in_plane(ellipsoid_energy, level, b, k0, 0.35,
                                b @ k0, mesh)
        assert len(loops) == 1
        errors.append(abs(loops[0]["area"] / reference[0] - 1))
    contour_errors.append(max(errors))
assert contour_errors[0] > 16 * contour_errors[2], contour_errors

# Interpolation error alone, at points lying exactly on the surface.
directions = np.random.default_rng(4).normal(size=(3000, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
surface = k0 + np.sqrt(2 * gamma_level / HB2M) * (
    directions * np.sqrt(principal)) @ turn.T
assert np.max(np.abs(ellipsoid_energy(surface) - level)) < 1e-12

area_errors, mass_errors, spline_errors, grid_steps = [], [], [], []
for n, mesh in zip((23, 45, 89), meshes):
    k, h = cube_grid(n)
    samples = ellipsoid_energy(k)
    band = spline_band(samples, k[0, 0, 0], h)
    spline_errors.append(np.max(np.abs(band(surface) - level)))
    extracted = []
    for b in fields:
        found = extremal_orbits(band, level, b,
                                pocket_window(k, samples < level, b, h),
                                mesh)
        assert len(found) == 1
        extracted.append(found[0])
    area_errors.append(max(abs(o["area"] / e[0] - 1)
                           for o, e in zip(extracted, exact)))
    mass_errors.append(max(abs(o["mass"] / e[1] - 1)
                           for o, e in zip(extracted, exact)))
    grid_steps.append(h)
assert spline_errors[0] > 8 * spline_errors[1], spline_errors
assert spline_errors[1] > 8 * spline_errors[2], spline_errors
assert area_errors[0] > 16 * area_errors[2], area_errors
assert area_errors[2] < 2e-5 and mass_errors[2] < 2e-4
for b, orbit, reference in zip(fields, extracted, exact):
    assert abs(orbit["kappa"] - b @ k0) < 1e-4
    assert abs(orbit["curvature"] / reference[2] - 1) < 5e-3
polygon_error = max(abs(o["polygon"] / e[0] - 1)
                    for o, e in zip(extracted, exact))
assert polygon_error > 10 * area_errors[2]

b, orbit = fields[1], extracted[1]
window = pocket_window(k, samples < level, b, h)
delta = 0.01
side_areas = [extremal_orbits(band, level + s * delta, b, window)[0]["area"]
              for s in (-1, 1)]
difference_mass = (HB2M / (2 * np.pi)
                   * (side_areas[1] - side_areas[0]) / (2 * delta))
assert abs(difference_mass / orbit["mass"] - 1) < 5e-4
hole = extremal_orbits(lambda x: -band(x), -level, b, window, meshes[2])[0]
assert abs(hole["mass"] / orbit["mass"] + 1) < 1e-6

# Quantum levels of gamma, using noncommuting in-plane wave vectors.
landau_index, basis_size = 20, 300
landau_field = T_PER_AREA * orbit["area"] / (landau_index + 0.5)
inverse_length2 = C.e * landau_field / C.hbar * 1e-20
lower = np.diag(np.sqrt(np.arange(1, basis_size + 2)), 1)
kx = np.sqrt(inverse_length2 / 2) * (lower + lower.T)
ky = np.sqrt(inverse_length2 / 2) * (lower - lower.T) / 1j
axes = np.array(plane_axes(b))
W = axes @ M_inverse @ axes.T
H = HB2M / 2 * (W[0, 0] * kx @ kx + W[1, 1] * ky @ ky
                + W[0, 1] * (kx @ ky + ky @ kx))
landau_gamma = np.linalg.eigvalsh(H[:basis_size, :basis_size])[landau_index]
landau_energy = energy_from_gamma(landau_gamma)
assert abs(landau_energy / level - 1) < 5e-5

# Dumbbell surface with two maximal sections and one minimal section.
radial_mass, barrier, belly_position = 0.5, 0.15, 0.2


def axial_energy(z):
    return barrier * ((z / belly_position)**2 - 1)**2


dumbbell = energy_from_gamma(
    HB2M / (2 * radial_mass) * (k[..., 0]**2 + k[..., 1]**2)
    + axial_energy(k[..., 2]))
dumbbell_band = spline_band(dumbbell, k[0, 0, 0], h)
bz, bx = np.array([0., 0., 1.]), np.array([1., 0., 0.])
axial = sorted(extremal_orbits(
    dumbbell_band, level, bz,
    pocket_window(k, dumbbell < level, bz, h)), key=lambda o: o["kappa"])
assert len(axial) == 3
for found, missing, sign in zip(axial, (0, barrier, 0), (-1, 1, -1)):
    reference = 2 * np.pi * radial_mass * (gamma_level - missing) / HB2M
    assert abs(found["area"] / reference - 1) < 2e-4
    assert abs(found["mass"] / (radial_mass * (1+2*alpha*level)) - 1) < 5e-4
    assert found["curvature"] * sign > 0


def side_area(gamma):
    end = belly_position * np.sqrt(1 + np.sqrt(gamma / barrier))
    return 4 * quad(lambda z: np.sqrt(max(
        0, 2 * radial_mass * (gamma - axial_energy(z)) / HB2M)), 0, end,
        epsabs=1e-11, epsrel=1e-10)[0]


side = extremal_orbits(dumbbell_band, level, bx,
                       pocket_window(k, dumbbell < level, bx, h))
assert len(side) == 1
side_reference = side_area(gamma_level)
side_mass = ((1 + 2 * alpha * level) * HB2M / (2 * np.pi)
             * (side_area(gamma_level + 1e-3)
                - side_area(gamma_level - 1e-3)) / 2e-3)
assert abs(side[0]["area"] / side_reference - 1) < 2e-4
assert abs(side[0]["mass"] / side_mass - 1) < 1e-3

# Nearly-free-electron sodium: rough lattice constant and potential.
lattice, potential = 4.2, 0.2
unit = 2 * np.pi / lattice
free_radius = (6 * np.pi**2)**(1 / 3) / lattice


def lowest_band(k_points, coefficient, cutoff):
    triples = np.array(np.meshgrid(*[np.arange(-3, 4)] * 3)).reshape(3, -1).T
    G = triples[(triples.sum(axis=1) % 2 == 0)
                & ((triples**2).sum(axis=1) <= cutoff)]
    distance2 = ((G[:, None] - G[None])**2).sum(axis=-1)
    matrix = np.broadcast_to(coefficient * (distance2 == 2),
                             (len(k_points), len(G), len(G))).copy()
    diagonal = np.arange(len(G))
    matrix[:, diagonal, diagonal] += HB2M / 2 * np.sum(
        (k_points[:, None] + unit * G)**2, axis=-1)
    return np.linalg.eigvalsh(matrix)[:, 0]


def fermi_radius(directions, energy, coefficient, cutoff):
    r = np.full(len(directions), free_radius)
    for _ in range(7):
        r -= (lowest_band(r[:, None] * directions, coefficient, cutoff)
              - energy) / (HB2M * r)
    return r


def filled_level(coefficient, cutoff):
    x, weight = np.polynomial.legendre.leggauss(12)
    cosine, weight = (x + 1) / 2, weight / 2
    phi = np.arange(12) * np.pi / 24
    c, f = np.meshgrid(cosine, phi, indexing="ij")
    s = np.sqrt(1 - c**2)
    rays = np.stack([s*np.cos(f), s*np.sin(f), c], -1).reshape(-1, 3)

    def excess_volume(energy):
        r = fermi_radius(rays, energy, coefficient, cutoff)
        volume = 8 / 3 * np.pi / 24 * np.sum(
            weight[:, None] * r.reshape(12, 12)**3)
        return volume / unit**3 - 1

    free_energy = HB2M * free_radius**2 / 2
    return brentq(excess_volume, free_energy - 0.3, free_energy + 0.2,
                  xtol=1e-8)


def direct_area(b, energy, coefficient, cutoff):
    e1, e2 = plane_axes(b)
    phi = np.arange(96) * 2 * np.pi / 96
    rays = np.cos(phi)[:, None] * e1 + np.sin(phi)[:, None] * e2
    r = fermi_radius(rays, energy, coefficient, cutoff)
    return np.pi * np.mean(r**2)


def sodium_band(n):
    half = n // 2
    indices = np.indices((half + 1,) * 3).reshape(3, -1).T
    indices = indices[(indices[:, 0] >= indices[:, 1])
                      & (indices[:, 1] >= indices[:, 2])]
    x = 2 * indices / n
    nodes = np.array([[0, 0, 0], [1, 1, 0], [1, 0, 1], [0, 1, 1]])
    nearest = np.argmin(np.sum((x[:, None] - nodes)**2, axis=-1), axis=1)
    energies = lowest_band(unit * (x - nodes[nearest]), potential, 2)
    table = np.zeros((half + 1,) * 3)
    table[tuple(indices.T)] = energies
    fold = np.minimum(np.arange(n), n - np.arange(n))
    full = np.sort(np.stack(np.meshgrid(fold, fold, fold, indexing="ij"),
                            axis=-1), axis=-1)
    values = table[full[..., 2], full[..., 1], full[..., 0]]
    return spline_band(values, np.zeros(3), 2 * unit / n, periodic=True)


names = ["001", "110", "111"]
sodium_fields = [np.array(v) / np.linalg.norm(v)
                 for v in ([0, 0, 1], [1, 1, 0], [1, 1, 1])]
sodium_level = filled_level(potential, 2)
direct = np.array([direct_area(b, sodium_level, potential, 2)
                   for b in sodium_fields])
direct_mass = np.array([
    HB2M / (2*np.pi) * (direct_area(b, sodium_level + 0.02, potential, 2)
                      - direct_area(b, sodium_level - 0.02, potential, 2))
    / 0.04 for b in sodium_fields])
sodium_results = []
for n in (80, 120):
    grid_band, group = sodium_band(n), []
    for b in sodium_fields:
        found = extremal_orbits(
            grid_band, sodium_level, b,
            (np.zeros(3), 1.02, np.linspace(-0.2, 0.2, 5)), mesh=121)
        assert len(found) == 1
        group.append(found[0])
    sodium_results.append(group)
coarse, fine = [np.array([o["area"] for o in group])
                for group in sodium_results]
fine_mass = np.array([o["mass"] for o in sodium_results[1]])
sodium_error = np.max(np.abs(fine / direct - 1))
assert sodium_error < 5e-5
assert np.max(np.abs(fine_mass / direct_mass - 1)) < 1e-3
assert np.ptp(direct) / direct.mean() > 5 * sodium_error
large_level = filled_level(potential, 6)
large_basis = np.array([direct_area(b, large_level, potential, 6)
                        for b in sodium_fields])
strong_level = filled_level(0.3, 2)
strong = np.array([direct_area(b, strong_level, 0.3, 2)
                   for b in sodium_fields])
basis_shift = np.max(np.abs(large_basis / direct - 1))
potential_shift = np.max(np.abs(strong / direct - 1))

field, temperature, dingle = 10.0, 1.0, 1.0
thermal_x = (2 * np.pi**2 * C.k * temperature * fine_mass[0] * C.m_e
             / (C.hbar * C.e * field))
thermal_factor = thermal_x / np.sinh(thermal_x)
scattering_factor = np.exp(-thermal_x * dingle / temperature)
r110 = fermi_radius(sodium_fields[1][None], sodium_level, potential, 2)[0]
face = unit / np.sqrt(2)
barrier_area = 2 * quad(lambda x: np.sqrt(max(0, x*x - r110*r110)),
                        r110, face)[0]
tunnel_exponent = 2 * C.hbar / (C.e * field) * 1e20 * barrier_area
assert face > r110 and tunnel_exponent > 20

print(f"hbar^2/m_e = {HB2M:.6f} eV angstrom^2")
print(f"Frequency per area = {T_PER_AREA:.4f} T angstrom^2")
print("Ellipsoid principal masses =", principal, "m_e")
print("Euler angles zyx =", euler, "degrees; centre =", k0, "1/angstrom")
print(f"E_F = {level:.3f} eV; alpha = {alpha:.3f} 1/eV; "
      f"gamma_F = {gamma_level:.4f} eV")
for angle, found, reference in zip(angles, extracted, exact):
    print(f"Tilt {angle:2d} deg: area = {found['area']:.7f} 1/angstrom^2; "
          f"kappa = {found['kappa']:.6f} 1/angstrom")
    print(f"  F grid/exact = {T_PER_AREA*found['area']:.4f} / "
          f"{T_PER_AREA*reference[0]:.4f} T")
    print(f"  mass grid/exact = {found['mass']:.6f} / "
          f"{reference[1]:.6f} m_e")
for i, h in enumerate(grid_steps):
    print(f"Grid step {h:.3f} 1/angstrom, contour mesh {meshes[i]}: "
          f"max relative errors area {area_errors[i]:.2e}, "
          f"mass {mass_errors[i]:.2e}")
    print(f"  spline energy error = {spline_errors[i]:.2e} eV; "
          f"contour-only relative area error = {contour_errors[i]:.2e}")
print(f"Uncorrected polygon, mesh {meshes[2]}: "
      f"max relative area error = {polygon_error:.2e}")
print(f"Mass at 30 deg from area difference = {difference_mass:.6f} m_e")
print(f"Landau level {landau_index}: B = {landau_field:.4f} T; "
      f"E = {landau_energy:.7f} eV")
print(f"Dumbbell: radial mass = {radial_mass} m_e; barrier = {barrier} eV; "
      f"belly position = {belly_position} 1/angstrom")
print(f"Dumbbell belly F = {T_PER_AREA*axial[0]['area']:.3f} T; "
      f"neck F = {T_PER_AREA*axial[1]['area']:.3f} T")
print(f"Dumbbell side F grid/quadrature = "
      f"{T_PER_AREA*side[0]['area']:.3f} / {T_PER_AREA*side_reference:.3f} T")
print(f"Sodium model: a = {lattice:.2f} angstrom; "
      f"V110 = {potential:.2f} eV; E_F = {sodium_level:.5f} eV")
print(f"Free-electron sphere: k_F = {free_radius:.5f} 1/angstrom; "
      f"F = {T_PER_AREA*np.pi*free_radius**2:.2f} T")
for name, area, reference, mass in zip(names, fine, direct, fine_mass):
    print(f"Sodium [{name}]: F grid/direct = {T_PER_AREA*area:.2f} / "
          f"{T_PER_AREA*reference:.2f} T; mass = {mass:.5f} m_e")
print(f"Sodium grid 80 to 120: max relative F shift = "
      f"{np.max(np.abs(fine/coarse-1)):.2e}")
print(f"Sodium basis 13 to 43 waves: max relative F shift = "
      f"{basis_shift:.2e}")
print(f"Sodium V110 0.2 to 0.3 eV: max relative F shift = "
      f"{potential_shift:.2e}")
print(f"At {field:.0f} T: F/B [001] = {T_PER_AREA*fine[0]/field:.1f}; "
      f"field period = {1000*field**2/(T_PER_AREA*fine[0]):.3f} mT")
print(f"Thermal factor at {temperature:.0f} K = {thermal_factor:.4f}")
print(f"Scattering factor at Dingle temperature {dingle:.0f} K = "
      f"{scattering_factor:.4f}")
print(f"[110] radius / zone-face distance = {r110:.5f} / "
      f"{face:.5f} 1/angstrom")
print(f"Free-electron tunnelling exponent = {tunnel_exponent:.1f}")
print("all assertions hold")
```

Output:

```
hbar^2/m_e = 7.619964 eV angstrom^2
Frequency per area = 10475.7687 T angstrom^2
Ellipsoid principal masses = [0.2 0.4 1. ] m_e
Euler angles zyx = [35, 25, 15] degrees; centre = [ 0.02 -0.01  0.03] 1/angstrom
E_F = 0.300 eV; alpha = 0.500 1/eV; gamma_F = 0.3450 eV
Tilt  0 deg: area = 0.0871244 1/angstrom^2; kappa = 0.030000 1/angstrom
  F grid/exact = 912.6955 / 912.6955 T
  mass grid/exact = 0.398141 / 0.398141 m_e
Tilt 30 deg: area = 0.0823331 1/angstrom^2; kappa = 0.035981 1/angstrom
  F grid/exact = 862.5023 / 862.5023 T
  mass grid/exact = 0.376246 / 0.376246 m_e
Tilt 60 deg: area = 0.0943628 1/angstrom^2; kappa = 0.032321 1/angstrom
  F grid/exact = 988.5225 / 988.5225 T
  mass grid/exact = 0.431219 / 0.431219 m_e
Tilt 90 deg: area = 0.1277125 1/angstrom^2; kappa = 0.020000 1/angstrom
  F grid/exact = 1337.8869 / 1337.8869 T
  mass grid/exact = 0.583621 / 0.583621 m_e
Grid step 0.040 1/angstrom, contour mesh 41: max relative errors area 3.71e-05, mass 4.53e-04
  spline energy error = 3.31e-04 eV; contour-only relative area error = 1.76e-06
Grid step 0.020 1/angstrom, contour mesh 81: max relative errors area 2.28e-07, mass 2.07e-06
  spline energy error = 3.05e-06 eV; contour-only relative area error = 1.04e-07
Grid step 0.010 1/angstrom, contour mesh 161: max relative errors area 1.72e-08, mass 1.15e-07
  spline energy error = 4.85e-08 eV; contour-only relative area error = 5.98e-09
Uncorrected polygon, mesh 161: max relative area error = 1.03e-04
Mass at 30 deg from area difference = 0.376246 m_e
Landau level 20: B = 42.0733 T; E = 0.3000000 eV
Dumbbell: radial mass = 0.5 m_e; barrier = 0.15 eV; belly position = 0.2 1/angstrom
Dumbbell belly F = 1490.043 T; neck F = 842.204 T
Dumbbell side F grid/quadrature = 2402.728 / 2402.728 T
Sodium model: a = 4.20 angstrom; V110 = 0.20 eV; E_F = 3.24134 eV
Free-electron sphere: k_F = 0.92804 1/angstrom; F = 28344.66 T
Sodium [001]: F grid/direct = 28343.04 / 28343.04 T; mass = 1.01014 m_e
Sodium [110]: F grid/direct = 28341.36 / 28341.36 T; mass = 1.00897 m_e
Sodium [111]: F grid/direct = 28358.17 / 28358.18 T; mass = 1.01299 m_e
Sodium grid 80 to 120: max relative F shift = 9.42e-07
Sodium basis 13 to 43 waves: max relative F shift = 4.77e-06
Sodium V110 0.2 to 0.3 eV: max relative F shift = 4.92e-04
At 10 T: F/B [001] = 2834.3; field period = 3.528 mT
Thermal factor at 1 K = 0.7093
Scattering factor at Dingle temperature 1 K = 0.2267
[110] radius / zone-face distance = 0.92858 / 1.05783 1/angstrom
Free-electron tunnelling exponent = 1134.4
all assertions hold
```
